# Sputter Yield and Near-Surface Deposited Energy in a Linear Collision Cascade

An energetic ion entering a solid sets target atoms in motion, and these set others in motion. Some of the moving atoms reach the surface with enough energy to leave. The ion may have thousands of electronvolts, whereas an ejected atom typically has of the order of ten. The question is why the number ejected per ion, the sputter yield $Y$, should depend on the ion mainly through one quantity: the energy it deposits in atomic motion near the surface.

Consider an amorphous target of one element with atomic density $N$. The cascade is linear: moving atoms are so few that they collide with atoms at rest and not with one another. Collisions are elastic and binary, and no energy is spent on freeing an atom from its site in the bulk. At low energy $E$, let the cross section for transferring energy $T$ be

$$d\sigma=C_0\,\frac{dT}{T},\qquad 0<T<E. \tag{1}$$

The number of soft collisions diverges, but the stopping cross section is finite: $S(E)=\int T\,d\sigma=C_0E$.

Let $\varphi(E,E_0)\,dE_0$ be the mean path length travelled, by all atoms of a cascade together, at energies in $dE_0$, when the cascade starts with one atom of energy $E$ in an infinite medium. Over its first path element $dx$ the starter contributes $dx\,\delta(E-E_0)$. With probability $N\,dx\,d\sigma$ it is replaced by two atoms, of energies $E-T$ and $T$; otherwise it continues unchanged. Hence

$$\varphi(E)=dx\,\delta(E-E_0)+\varphi(E)+N\,dx\!\int\! d\sigma\,[\varphi(E-T)+\varphi(T)-\varphi(E)],$$

where the argument $E_0$ is suppressed. Cancelling $\varphi(E)$ and dividing by $dx$ gives

$$N\int d\sigma\,[\varphi(E)-\varphi(E-T)-\varphi(T)]=\delta(E-E_0). \tag{2}$$

Put $T=tE$, $u=\ln(E/E_0)$ and $\varphi=f(u)/(NC_0E_0)$. Since $\delta(E-E_0)=\delta(u)/E_0$, equation (2) becomes

$$\int_0^1\frac{dt}{t}\,[f(u)-f(u+\ln(1-t))-f(u+\ln t)]=\delta(u).$$

No atom has more energy than the starter, so $f=0$ for $u<0$. A shift by $\ln t$ therefore multiplies the Laplace transform $\tilde f(s)=\int_0^\infty e^{-su}f\,du$ by $t^s$, and $g_0(s)\tilde f(s)=1$ with

$$g_0(s)=\int_0^1\frac{dt}{t}\,[1-(1-t)^s-t^s]=H_s-\frac1s .$$

Here, with $x=1-t$ and a geometric series,

$$H_s=\int_0^1\frac{1-x^s}{1-x}dx=\sum_{k=1}^\infty\left(\frac1k-\frac1{k+s}\right)=\psi(s+1)+\gamma ,$$

where $\psi$ is the digamma function and $\gamma$ is Euler's constant. Absorbing $-1/s$ into the sum gives

$$g_0(s)=\sum_{k=0}^\infty\left(\frac1{k+1}-\frac1{k+s}\right),\qquad g_0'(s)=\sum_{k=0}^\infty\frac1{(k+s)^2}. \tag{3}$$

Thus $g_0(1)=0$, which expresses energy conservation, $(1-t)+t=1$, and $g_0'(1)=\pi^2/6$. The imaginary part of $g_0$ is $\operatorname{Im}s\sum_k|k+s|^{-2}$, so all its zeros are real. Since $g_0$ increases for $s>0$, $s=1$ is its one positive zero. The pole of $\tilde f$ there controls $E\gg E_0$:

$$\varphi(E,E_0)\simeq\frac{6}{\pi^2}\,\frac{E}{NC_0E_0^2}. \tag{4}$$

The proportionality to $E$ is the central point. Ten starters of energy $E/10$ produce the same population of slow atoms as one starter of energy $E$, provided all these energies are far above $E_0$.

The directions of the slow atoms matter as well. For equal masses, the scattered atom and the recoil leave at angles to the original direction whose cosines are $\sqrt{1-t}$ and $\sqrt t$. Expand the path length per solid angle as $\sum_l(2l+1)\varphi_lP_l(\cos\Theta)/(4\pi)$, with $\Theta$ measured from the starter's direction. Averaging over azimuth multiplies the two outgoing terms by $P_l(\sqrt{1-t})$ and $P_l(\sqrt t)$. For $l=1$ these factors raise both exponents by one half, so

$$g_1(s)=g_0(s+\tfrac12),\qquad \varphi_1\simeq\frac{6}{\pi^2NC_0E_0}\sqrt{\frac{E}{E_0}} .$$

The zero at $s=1/2$ expresses momentum conservation. Relative to the isotropic part, this term falls as $(E_0/E)^{1/2}$, which is slow. For $l=2$, inserting $P_2(\mu)=(3\mu^2-1)/2$ gives

$$g_2=\frac32H_{s+1}-\frac12H_s-\frac{3}{2(s+1)}+\frac1{2s}=H_s+\frac1{2s},$$

because $H_{s+1}=H_s+1/(s+1)$. For $\operatorname{Re}s>0$ both terms have positive real part, so $g_2$ has no zero there. More generally, for $l\ge1$ and $\operatorname{Re}s\ge1$, the real part of the bracket in the collision integral is at least $1-(1-t)|P_l(\sqrt{1-t})|-t|P_l(\sqrt t)|>0$. No such harmonic can therefore compete with the pole at $s=1$, and to leading order the slow atoms move isotropically.

The deposited energy can now be defined. Choose a hand-over energy $E_1$ far above the surface barrier $U_0$ and far below the ion energy. Whenever an atom first appears below $E_1$, as a recoil or by slowing down, record its energy and depth. Let $F_D(x)$ be the energy so recorded per unit depth, averaged over ions. Energy lost to electrons above $E_1$ is excluded, and electronic loss below $E_1$ is neglected.

This definition is needed because under (1) an atom loses energy at the rate $dE/dx=-NC_0E$, so the characteristic length $1/(NC_0)$ is the same at every energy. If (1) held throughout, energy would keep spreading by such lengths as it was divided among ever slower atoms, and there would be no final deposition profile. At higher energies the effective cross section gives longer ranges, and these set the scale of $F_D$. The requirement is that $F_D$ vary little over the distance travelled between hand-over and escape.

Under that condition the cascades of the recorded atoms can be added as if their source were uniform. Recoils recorded with energies near $E_0$ do not follow (4), but because $E_1\gg E_0$ they carry only a small part of the energy. The others contribute in proportion to their energy, and the recorded energies sum to $F_D$. The path length per unit depth, energy and solid angle is therefore

$$\Phi(E_0)=\frac1{4\pi}\,\frac6{\pi^2}\,\frac{F_D(0)}{NC_0E_0^2} \tag{5}$$

near the surface $x=0$. An atom moving at angle $\theta_0$ to the normal travels $dx/|\cos\theta_0|$ in crossing a layer $dx$, so the number of crossings is $\Phi|\cos\theta_0|$.

A planar barrier acts on the normal component of motion alone: an atom escapes if $E_0\cos^2\theta_0>U_0$. Treat the surface for now as a counting plane in an infinite medium. With $\mu=|\cos\theta_0|$, the outward directions give

$$2\pi\int_{\sqrt{U_0/E_0}}^1\mu\,d\mu=\pi\left(1-\frac{U_0}{E_0}\right).$$

The energy integral converges at its upper end and may be extended to infinity. The part above $E_1$ is a fraction of about $2U_0/E_1$. Hence

$$Y=\frac{6}{\pi^2}\frac{F_D(0)}{4NC_0}\int_{U_0}^\infty\frac{dE_0}{E_0^2}\left(1-\frac{U_0}{E_0}\right)
=\frac{6}{\pi^2}\frac{F_D(0)}{4NC_0}\left(\frac1{U_0}-\frac1{2U_0}\right),$$

that is,

$$\boxed{Y=\Lambda F_D(0),\qquad \Lambda=\frac{3}{4\pi^2NC_0U_0}.} \tag{6}$$

This is Sigmund's proportionality. The factor $\Lambda$ contains properties of the target alone; the ion enters through $F_D(0)$. Had the barrier acted on the total energy, with the condition $E_0>U_0$, the subtraction of $1/(2U_0)$ would be absent and the yield would be twice as large.

The same integrand gives the energy spectrum of the ejected atoms. Outside, an atom has $E=E_0-U_0$, so

$$\frac{dY}{dE}\propto\frac{1}{E_0^2}\left(1-\frac{U_0}{E_0}\right)=\frac{E}{(E+U_0)^3}.$$

The fraction ejected below $E$ is $[E/(E+U_0)]^2$, since the derivative of this expression is $2U_0E/(E+U_0)^3$. Setting it to one half gives the median energy $(1+\sqrt2)U_0$.

As an example take round model parameters: $N=0.05$ Å$^{-3}$, $C_0=1.8$ Å$^2$, $U_0=5$ eV and $F_D(0)=20$ eV/Å. Then $NC_0U_0=0.45$ eV/Å and

$$\Lambda=\frac{0.0760}{0.45\ \text{eV/Å}}=0.169\ \text{Å/eV},\qquad Y=0.169\times20\simeq3.4 .$$

The median ejection energy is 12 eV, and the length $1/(NC_0)$ is 11 Å. These numbers belong to the model. For Born–Mayer and universal screened-Coulomb potentials of Si–Si and Cu–Cu, $S/E$ is not constant: it falls by a factor of 4 to 7 between 10 and 500 eV, from 3–7 Å$^2$ to about 1 Å$^2$. A single $C_0$ is therefore a rough average for a real target, and the power law treated next, with $m$ near 0.2, describes this range better.

The inverse dependence on $U_0$ belongs to the cross section (1). Take instead

$$d\sigma=C_mE^{-m}T^{-1-m}dT,\qquad 0\le m<\tfrac12,$$

for which $S=C_mE^{1-2m}/(1-m)$. With $T=tE$, the collision operator acquires a factor $E^{-2m}$ and the weight $t^{-1-m}$. The source then requires $\varphi=E_0^{2m-1}f_m(u)/(NC_m)$ with $g_m\tilde f_m=1$, where from here on the subscript of $g_m$ denotes the exponent and the isotropic part is meant:

$$g_m(s)=\int_0^1dt\,t^{-1-m}[1-(1-t)^s-t^s].$$

Energy conservation again gives $g_m(1)=0$. At every other $s$ with $\operatorname{Re}s\ge1$ the real part of $g_m$ is positive, because $|(1-t)^s|+|t^s|\le1$ there and the real part of $(1-t)^s+t^s$ is below 1 for almost all $t$. The pole at $s=1$ therefore again controls $E\gg E_0$. The slope there is

$$g_m'(1)=J+\frac1{(1-m)^2},\qquad J=-\int_0^1t^{-1-m}(1-t)\ln(1-t)\,dt,$$

where the second term is $-\int_0^1t^{-m}\ln t\,dt$. Integrating $J$ by parts, with vanishing boundary terms, gives

$$J=\frac1m\int_0^1t^{-m}[1+\ln(1-t)]dt=\frac{1-H_{1-m}}{m(1-m)} .$$

In the last step $t^{-m}$ was integrated to $(t^{1-m}-1)/(1-m)$, which turns the logarithmic integral into $-H_{1-m}/(1-m)$. Since $H_{1-m}=H_{-m}+1/(1-m)$,

$$J=-\frac{H_{-m}}{m(1-m)}-\frac1{(1-m)^2},\qquad g_m'(1)=-\frac{H_{-m}}{m(1-m)} .$$

With $\Gamma_m=1/[(1-m)g_m'(1)]$ the result is

$$\varphi\simeq\frac{\Gamma_mE}{E_0NS(E_0)},\qquad \Gamma_m=\frac{m}{\psi(1)-\psi(1-m)} . \tag{7}$$

As $m\to0$, $H_{-m}\to-\pi^2m/6$ and $\Gamma_m\to6/\pi^2$, as it must. The escape integral now contains

$$\int_{U_0}^\infty E_0^{2m-2}\left(1-\frac{U_0}{E_0}\right)dE_0
=U_0^{2m-1}\left[\frac1{1-2m}-\frac1{2-2m}\right]=\frac{U_0^{2m-1}}{2(1-2m)(1-m)} .$$

Multiplication by $\Gamma_m(1-m)F_D/(4NC_m)$ gives

$$Y=\frac{\Gamma_m\,F_D(0)}{8(1-2m)NC_mU_0^{1-2m}} . \tag{8}$$

Proportionality to $F_D$ survives where the energies are high enough for the leading term to suffice, but the barrier exponent changes. At $m=1/2$ the integral diverges at high energy: the escaping atoms are then no longer predominantly slow, and the separation of scales fails.

For finite starter energy $E$ and $m>0$ there is a further term. For isotropic starters the Laplace transform in $\ln(E/U_0)$ of the yield per starter per unit depth is

$$\frac{U_0^{2m}}{4NC_m\,g_m(s)}\left[\frac1{s-2m}-\frac1{s-2m+1}\right].$$

The pole at $s=1$ reproduces (8) with $F_D$ replaced by $E$, and the pole at $s=2m$ adds $E^{2m}/[4NC_mg_m(2m)]$. Relative to the leading term this addition falls only as $(U_0/E)^{1-2m}$, so the closer $m$ is to $1/2$, the higher the energies must be before the yield is proportional to the deposited energy. For $m=1/6$ and $E=100$ energy units, a simulated three-dimensional cascade can be compared with this result. In units where $NC_m=1$, it gives 9.70 for $U_0=1$ and 6.01 for $U_0=2$. The leading term gives 9.97 and 6.28; with the added term the predictions are 9.76 and 6.07, within about 1% of the simulation.

Now return to $m=0$, with the subscript of $g$ again denoting the Legendre order, and ask how much the direction of a starter matters. Let it move along the outward normal. Its $l=1$ harmonic contributes the angular integral

$$\frac{3}{4\pi}\,2\pi\int_{\sqrt{U_0/E_0}}^1\mu^2d\mu=\frac12\left[1-\left(\frac{U_0}{E_0}\right)^{3/2}\right].$$

The corresponding transform of the yield is

$$\frac1{2NC_0g_1(s)}\left[\frac1s-\frac1{s+3/2}\right]=\frac{3}{4NC_0\,s(s+\frac32)g_1(s)} .$$

At $s=1/2$ the residue is $\frac34\cdot\frac6{\pi^2}=9/(2\pi^2)$. At $s=0$, equation (3) gives

$$g_1(0)=g_0(\tfrac12)=2\sum_{k=0}^\infty\left(\frac1{2k+2}-\frac1{2k+1}\right)=-2\ln2 .$$

Through the $l=1$ harmonic, the two poles together change the yield per starter per unit depth by

$$\Delta Y=\frac1{NC_0}\left[\frac9{2\pi^2}\sqrt{\frac E{U_0}}-\frac1{4\ln2}\right]. \tag{9}$$

For an inward starter the sign of this term is reversed. Higher harmonics add further terms, and the even ones do not change sign. At $E=100U_0$ each is at most about $0.03/(NC_0)$, but not all of them decay with $E$: the same construction gives $g_4=H_s+\frac{35}{8(s+1)}-\frac3{8s}$, which vanishes at $s\simeq0.09$. Compared with the main term $\Lambda E$, the leading change is

$$\frac{9/(2\pi^2)}{3/(4\pi^2)}\sqrt{\frac{U_0}{E}}=6\sqrt{\frac{U_0}{E}} .$$

At $E=100U_0$ this is 0.6, so deposited energy alone does not fix the yield of a single such starter. For many handed-over atoms the leading corrections add as $\sqrt{E_i}\cos\theta_i$, which is proportional to the outward component of momentum. At a hand-over energy such as $100U_0$, equation (6) therefore needs these momenta largely to cancel. The recorded energies $E_i$ lie below $E_1$, so the individual terms $6\sqrt{U_0/E_i}$ are larger than the value at $E_1$. Only if they are small for the atoms that carry most of the energy do the directions cease to matter without such cancellation.

The simulation with 12000 starters launched along one normal shows the effect directly. Per starter and per length $1/(NC_0)$ it finds 11.76 countable crossings along the launch direction and 3.45 against it. Their mean, 7.60, agrees with $\Lambda E$ in these units, $0.0760\times100$. Half their difference is 4.16, while (9) gives 4.20. The energy distribution is less exact: 48.05% of the crossings, not 50%, lie below the predicted median. Averaging the two directions removes the odd harmonics but leaves the even ones, which normal launching excites. Numerical inversion of the transforms at $E=100U_0$ puts 50.1% below the median for the isotropic part alone and 48.0% when the even harmonics up to $l=14$ are added, most of the shift coming from $l=2$.

The same simulation gives a root-mean-square displacement along the normal of $2.11/(NC_0)$ from the starting point to the first collision after a countable crossing, or 23.5 Å in the example. This value includes the last free path, which depends on the cutoff for soft collisions; measured to the plane itself it is about $2.05/(NC_0)$. It also belongs to normal launching at $100U_0$: isotropic starters of $30$, $100$ and $300U_0$ give about 1.4, 1.65 and 1.9 in the same unit. A profile $F_D$ that changes appreciably over this distance cannot be represented by its surface value alone. If the profile extends over ten such distances at about 20 eV/Å, it holds $235\times20=4700$ eV. The factor of ten only illustrates a slowly varying profile and is not a threshold. The smallest usable extent depends on the shape of the profile and was not calculated here.

There remains the replacement of the real surface by a plane in an infinite medium. An atom crossing that plane can collide beyond it and send atoms back, some of which later cross outward again. Behind a real surface there is vacuum, and an escaped atom sends nothing back. For a uniform isotropic source the sign of the error follows from symmetry: the infinite medium is equivalent to a half-space whose surface reflects every atom after counting it. Removing the atoms that escape removes their later cascades and can only lower the count.

For isotropic starters of $100U_0$, uniformly distributed in a slab of thickness $8/(NC_0)$ with two real surfaces, the yield is 0.88 of the infinite-medium value. Here $F_D$ means the energy supplied by the source. Doubling the thickness leaves this ratio unchanged. The reduction, about 12%, applies to this source and starter energy and is not a universal correction factor: under (1) it grows with the starter energy, from about 6.5% at $30U_0$ to about 17% at $300U_0$. If it were applied to the example, the yield of 3.4 would become about 3.0.

Finally, equation (6) fails when its linear premise fails. If the moving atoms become so dense that they collide with one another, as in a dense cascade from a heavy ion, the contributions of separate starters no longer add. The step from single energies to their sum $F_D$ is then lost, and with it the derivation of proportionality. At high fluence the formula can still be applied to the instantaneous target if that target remains an amorphous one-element solid with a planar surface. Implanted atoms, changes of composition or roughness alter $N$, $C_0$, $U_0$ or the escape geometry, and a constant $\Lambda$ can then no longer be assumed. The derivation also gives no support to (6) where no energy $E_1$ lies both far above $U_0$ and far below the ion energy, or where the recorded momenta do not cancel. The numerical output below gives the values of the worked example and of the simulations at $100U_0$.

## Table of computed values

```
WORKED EXAMPLE (round model parameters)
atomic density N = 0.050 1/A^3
cross-section constant C0 = 1.80 A^2
surface barrier U0 = 5.00 eV
deposited energy F_D(0) = 20.00 eV/A
length 1/(N C0) = 11.11 A
coefficient 3/(4 pi^2) = 0.07599 (dimensionless)
Lambda = 0.1689 A/eV
yield from formula = 3.377 atoms/ion
yield from quadrature = 3.377 atoms/ion
yield, total-energy barrier = 6.755 atoms/ion
median ejection energy = 12.07 eV
RECOIL CONSTANTS
Gamma_m at m=0: 0.60793 (dimensionless)
Gamma_m at m=1/6: 0.53161 (dimensionless)
MONTE CARLO, m=0, infinite medium, starters along one normal
starter energy = 100 U0
number of starters = 12000
next six: crossings per starter per length 1/(N C0)
along launch direction = 11.758
against launch direction = 3.447
mean, simulated = 7.603
mean, formula = 7.599
half difference, simulated = 4.155
half difference, formula = 4.199
leading relative directional term = 0.600
fraction below predicted median energy = 0.4805
rms normal displacement from starter = 2.11 /(N C0)
same displacement in example = 23.5 A
MONTE CARLO, m=1/6, infinite medium, isotropic starters
number of starters = 4000
yields below: crossings per starter per unit length
barrier 1 (energy unit): simulated 9.704, leading 9.968, with next term 9.756
barrier 2 (energy unit): simulated 6.011, leading 6.279, with next term 6.068
MONTE CARLO, m=0, real surfaces, uniform isotropic starters
slab thickness = 8 /(N C0)
yield / infinite-medium formula = 0.876
```
